# Stieltjes imaging of hydrogen photoionisation: truncation error and moment precision: a program that tests the result

```python
# Stieltjes imaging of hydrogen 1s photoionisation (fixed nucleus, atomic units inside).
# eps: excitation energy, x = 1/eps, df: oscillator-strength measure, g = df/deps, mu_k = S(-k) = int x^k df.
# Under test: rational moments; Jacobi coefficients a_j=(j+2)/(j+1), beta_j=(j+3)/(4(j+1));
# Gauss rule = pseudostates in r^m e^-r; bracketing of cumulative strength F; Stieltjes derivative
# g_i=(f_i+f_i+1)/(2(eps_i+1-eps_i)) has relative error C h^2 (x=1+cos theta, h = theta spacing)
# at large n, away from both ends of the continuum;
# condition numbers for relative moment errors (kappa_h for the norm h_n; kappa_node and kappa_g in the
# continuum) grow as rho^(2n) up to a power of n, rho=(11+sqrt112)/3; for kappa_h that power is 2 gamma,
# gamma=-2/sqrt7; kappa_node of the 2p node grows only as (rho^2/9)^n up to a power of n;
# with Chebyshev modified moments kappa_h grows as 9^n up to a power of n.
import numpy as np, mpmath as mp, sympy as sp
from fractions import Fraction as Fr
from math import factorial
from scipy.constants import physical_constants as pc, fine_structure
from scipy.linalg import eigh_tridiagonal
from scipy.special import eval_genlaguerre
from scipy.integrate import quad
mp.mp.dps = 100
Ha = pc['Hartree energy in eV'][0]; a0 = pc['Bohr radius'][0]*1e10
SIG = 2*np.pi**2*fine_structure*a0**2
u = 2.0**-53
tomp = lambda q: mp.mpf(q.numerator)/q.denominator
I = lambda p: Fr(factorial(p), 2**(p+1))

# exact moments from repeated inversion of L = H + 1/2 on l = 1
src = {2: Fr(1)}; mu = [Fr(8, 3)*I(3)]; funcs = []
for k in range(1, 82):
    funcs.append(src)
    mu.append(Fr(8, 3)*sum(c*I(m+2) for m, c in src.items()))
    new = {}; nxt = Fr(0)
    for m in range(max(src)+1, 1, -1):
        nxt = src.get(m-1, Fr(0))/(m-1) + Fr(m+2, 2)*nxt; new[m] = nxt
    src = new
r = sp.symbols('r', positive=True)
sym = lambda d: sum(sp.Rational(c.numerator, c.denominator)*r**m for m, c in d.items())
u4 = sym(funcs[4])*sp.exp(-r)
Lu = -sp.diff(u4, r, 2)/2 + (1/r**2 - 1/r + sp.Rational(1, 2))*u4
assert sp.expand(sp.expand(Lu*sp.exp(r)) - sym(funcs[3])) == 0
mum = [tomp(q) for q in mu]

# reference spectrum
def gk(k):
    k = mp.mpf(k)
    if k == 0: return mp.mpf(256)/3*mp.exp(-4)
    den = 1 if k < 0.01 else -mp.expm1(-2*mp.pi/k)
    return mp.mpf(256)/3*mp.exp(-4*mp.atan(k)/k)/((1+k*k)**4*den)
g = lambda e: gk(mp.sqrt(2*mp.mpf(e)-1))
fN = lambda N: 256*mp.mpf(N)**5*mp.mpf(N-1)**(2*N-4)/(3*mp.mpf(N+1)**(2*N+4))
eN = lambda N: (1-1/mp.mpf(N)**2)/2
for N in (2, 3, 5):
    uN = lambda s: s*s*np.exp(-s/N)*eval_genlaguerre(N-2, 3, 2*s/N)
    nr = quad(lambda s: uN(s)**2, 0, 250, limit=300)[0]
    me = quad(lambda s: uN(s)*s*s*np.exp(-s), 0, 80, limit=300)[0]
    assert abs(8/3*float(eN(N))*me**2/nr/float(fN(N)) - 1) < 1e-7
t, w = np.polynomial.legendre.leggauss(120)
with mp.workdps(22):
    for k in (0.5, 1.5):
        me = sum(22.5*wi*float(mp.re(mp.coulombf(1, -1/k, k*s)))*s*s*np.exp(-s)
                 for s, wi in zip(22.5*(t+1), w))
        assert abs(4/3*(1+k*k)*2/(np.pi*k)*me**2/float(gk(k)) - 1) < 1e-9
    for p in (0, 1, 2, 5, 9):
        tot = mp.nsum(lambda N: fN(N)/eN(N)**p, [2, mp.inf]) + \
            mp.quad(lambda k: gk(k)*k*(2/(1+k*k))**p, [0, .5, 1, 2, 5, mp.inf])
        assert abs(tot/mum[p] - 1) < 1e-12
    fbound = mp.nsum(fN, [2, mp.inf])
def Fcum(e):
    with mp.workdps(22):
        if e >= 0.5: return fbound + mp.quad(lambda k: gk(k)*k, [0, mp.sqrt(2*e-1)])
        s = 0; N = 2
        while eN(N) < e: s += fN(N); N += 1
        return s

def chebyshev(m, n):
    z = 0*m[0]; old = [z]*(2*n); cur = list(m[:2*n]); a = [m[1]/m[0]]; b = [m[0]]
    for k in range(1, n):
        new = [z]*(2*n)
        for l in range(k, 2*n-k): new[l] = cur[l+1] - a[k-1]*cur[l] - b[k-1]*old[l]
        a.append(new[k+1]/new[k] - cur[k]/cur[k-1]); b.append(new[k]/cur[k-1])
        old, cur = cur, new
    return a, b
aX, bX = chebyshev(mu, 41)
assert all(aX[j] == Fr(j+2, j+1) for j in range(41))
assert bX[0] == 1 and all(bX[j] == Fr(j+3, 4*(j+1)) for j in range(1, 41))

def newton(x, a, b, its=4):
    for _ in range(its+1):
        p0, p1, d0, d1, h, s = 0, mp.mpf(1), 0, 0, mp.mpf(1), 0
        for aj, bj in zip(a, b):
            h *= bj; s += p1*p1/h
            p0, p1, d0, d1 = p1, (x-aj)*p1 - bj*p0, d1, p1 + (x-aj)*d1 - bj*d0
        x = x - p1/d1
    return x, 1/s
def gauss(m, n):   # x descending, eps ascending
    a, b = chebyshev(m, n)
    x0 = eigh_tridiagonal(np.array([float(v) for v in a]),
                          np.sqrt([float(v) for v in b[1:]]), eigvals_only=True)[::-1]
    res = [newton(mp.mpf(float(v)), a, b) for v in x0]
    return [v[0] for v in res], [v[1] for v in res]
def jac(n, **kw):
    j = np.arange(n)
    x, v = eigh_tridiagonal((j+2)/(j+1), np.sqrt((j[1:]+3)/(4*(j[1:]+1))), **kw)
    return x[::-1], v[0, ::-1]**2

# pseudostates from the Hamiltonian matrix
n = 8; S = mp.matrix(n, n); H = mp.matrix(n, n)
for i in range(n):
    for j in range(n):
        p, q = i+2, j+2; s = p+q
        S[i, j] = tomp(I(s))
        H[i, j] = tomp((p*q*I(s-2) - s*I(s-1) + I(s))/2 + I(s-2) - I(s-1) + I(s)/2)
Lc = mp.cholesky(S); Li = mp.inverse(Lc); A = Li*H*Li.T
E, Y = mp.eigsy((A+A.T)/2)
ps = sorted((E[i], 8*E[i]/3*(Y[0, i]*Lc[0, 0])**2) for i in range(n))
x8, f8 = gauss(mum, 8)
assert all(abs(ps[i][0]*x8[i]-1) < 1e-50 and abs(ps[i][1]/f8[i]-1) < 1e-50 for i in range(n))

def pmul(p, q):
    o = [0*p[0]]*(len(p)+len(q)-1)
    for i, c in enumerate(p):
        for j, d in enumerate(q): o[i+j] += c*d
    return o
def hermite(x, i):
    l = [mp.mpf(1)]; dl = 0
    for m, xm in enumerate(x):
        if m != i: l = pmul(l, [-xm/(x[i]-xm), 1/(x[i]-xm)]); dl += 1/(x[i]-xm)
    l2 = pmul(l, l); K = pmul(l2, [-x[i], mp.mpf(1)])
    return [c - 2*dl*d for c, d in zip(l2+[0], K)], K
stj = lambda x, f, i: (f[i]+f[i+1])/(2*(1/x[i+1]-1/x[i]))
pair = lambda x: max(i for i in range(len(x)) if x[i] >= 1)
def gpoly(x, f, i):
    (H0, K0), (H1, K1) = hermite(x, i), hermite(x, i+1); D = 1/x[i+1]-1/x[i]
    return [(h0+h1)/(f[i]+f[i+1]) + (k1/(f[i+1]*x[i+1]**2) - k0/(f[i]*x[i]**2))/D
            for h0, h1, k0, k1 in zip(H0, H1, K0, K1)]
def knode(x, f, i):
    o = np.delete(x, i)
    ll = np.log(x[:, None]+o[None, :]).sum(1) - np.log(abs(x[i]-o)).sum()
    return (f*(x+x[i])*np.exp(2*ll)).sum()/(f[i]*x[i])
def Ccoef(e):
    e = mp.mpf(e); k = mp.sqrt(2*e-1)
    return mp.diff(g, e, 2)/g(e)*(k*(1+k*k)/2)**2/8 + mp.diff(g, e)/g(e)*(1+3*k*k)*(1+k*k)/16 + (2+3*k*k)/12

print(f"hartree = {Ha:.6f} eV, bohr = {a0:.6f} A, threshold = {Ha/2:.4f} eV")
print(f"2 pi^2 alpha a0^2 = {SIG:.6f} A^2; unit roundoff u = {u:.3e}")
print(f"threshold g = {float(gk(0)):.5f} /Ha, sigma = {SIG*float(gk(0)):.5f} A^2 = {100*SIG*float(gk(0)):.3f} Mb")
print(f"2p: {float(eN(2))*Ha:.5f} eV, f = {float(fN(2)):.6f}; total bound f = {float(fbound):.6f}")
print("S(0..-5) a.u.:", ", ".join(str(q) for q in mu[:6]))
print("S(-6..-9) a.u.:", ", ".join(f"{float(q):.8g}" for q in mu[6:10]))
print("a_0..4:", ", ".join(map(str, aX[:5])), "; beta_1..4:", ", ".join(map(str, bX[1:5])))
x5, f5 = gauss(mum, 5)
print("n=5: x_i (1/Ha), eps_i (eV), f_i, lower < exact F < upper")
for i in range(5):
    lo = sum(f5[:i]); F = Fcum(1/x5[i])
    assert lo < F < lo+f5[i] and 1/x5[i] > eN(i+2)
    print(f" {float(x5[i]):.6f} {Ha/float(x5[i]):9.4f} {float(f5[i]):.6f}  {float(lo):.5f} < {float(F):.5f} < {float(lo+f5[i]):.5f}")
for nn in (8, 14):
    xx, ff = gauss(mum, nn)
    assert all(sum(ff[:i]) < Fcum(1/xx[i]) < sum(ff[:i+1]) for i in range(nn))
print("n=5: midpoint (eV), Stieltjes sigma, exact sigma (A^2)")
for i in range(4):
    em = (1/x5[i]+1/x5[i+1])/2
    ex = f"{SIG*float(g(em)):.6f}" if em > 0.5 else "below threshold"
    print(f" {float(em)*Ha:8.4f} {SIG*float(stj(x5, f5, i)):.6f} {ex}")
print("n, mid (eV), sigma_S, sigma (A^2), rel err, C h^2, log10 kappa_g, digits")
eta = mp.mpf(10)**-40; errs = []
for nn in (5, 10, 20, 40):
    x, f = gauss(mum, nn); i = pair(x); em = (1/x[i]+1/x[i+1])/2
    gs = stj(x, f, i); er = gs/g(em)-1; errs.append(abs(er))
    G = gpoly(x, f, i); kg = sum(abs(c)*m for c, m in zip(G, mum))
    h = mp.acos(x[i+1]-1)-mp.acos(x[i]-1)
    print(f" {nn:2d} {float(em)*Ha:7.3f} {SIG*float(gs):.6f} {SIG*float(g(em)):.6f} {float(er):.2e} "
          f"{float(Ccoef(em)*h*h):.2e} {float(mp.log10(kg)):.2f} {float(mp.log10(kg/abs(er))):.1f}")
    if nn <= 10:   # finite perturbations through the whole algorithm
        xp, fp = gauss([m*(1+eta*mp.sign(c)) for c, m in zip(G, mum)], nn)
        assert abs((stj(xp, fp, i)/gs-1)/eta/kg - 1) < 1e-10
        xp, fp = gauss([m*(1+eta*(-1)**k) for k, m in enumerate(mum)], nn)
        xf, ff = jac(nn)
        for j in range(nn):
            assert abs(float((1-xp[j]/x[j])/eta)/knode(xf, ff, j) - 1) < 1e-8
        if nn == 5: print("    n=5 kappa_node:", " ".join(f"{knode(xf, ff, j):.2e}" for j in range(5)))
assert errs[3] < errs[2] < errs[1]
print(f"n=40 value in Mb: Stieltjes {100*SIG*float(gs):.4f}, exact {100*SIG*float(g(em)):.4f}")

# large-n error law and logarithmic phase
off = {}
for nn in (800, 3200):
    x, f = jac(nn, select='v', select_range=(0.98, 1.02)); th = np.arccos(x-1)
    off[nn] = np.interp(np.pi/2, (th[1:]+th[:-1])/2, np.pi/np.diff(th)) - nn
    i = pair(x); em = (1/x[i]+1/x[i+1])/2
    Cobs = (stj(x, f, i)/float(g(em))-1)/(th[i+1]-th[i])**2
    print(f"n={nn}: err/h^2 = {Cobs:.4f}, C = {float(Ccoef(em)):.4f}, pi/h - n = {off[nn]:.3f}")
assert abs(Cobs/float(Ccoef(em))-1) < 0.03
assert abs(off[3200]-off[800]+np.log(4)) < 0.03
print(f"at 1 Ha: g'/g = {float(mp.diff(g,1)/g(1)):.4f} /Ha, g''/g = {float(mp.diff(g,1,2)/g(1)):.4f} /Ha^2, C = {float(Ccoef(1)):.4f}")
def err2p(n):
    a = [mp.mpf(j+2)/(j+1) for j in range(n)]
    b = [mp.mpf(1)]+[mp.mpf(j+3)/(4*(j+1)) for j in range(1, n)]
    return mp.mpf(8)/3 - newton(mp.mpf(8)/3, a, b, 2)[0]
rt = float(err2p(61)/err2p(60))
assert err2p(60) > 0 and abs(rt/((1+4/60)/9)-1) < 0.015
print(f"2p node error ratio n=61/60: {rt:.5f}, law (1+4/n)/9 = {(1+4/60)/9:.5f}")

# growth of the condition numbers
rho = (11+np.sqrt(112))/3; gam = -2/np.sqrt(7)
xb, fb = jac(200); P0, P1 = np.zeros(200), np.ones(200); kh = [1.0]
bb = lambda j: np.sqrt((j+3)/(4*(j+1)))
for j in range(121):
    P0, P1 = P1, ((xb+(j+2)/(j+1))*P1 - bb(j)*P0)/bb(j+1); kh.append((fb*P1**2).sum())
law = rho**2*(1+2*gam/120)
assert abs(kh[121]/kh[120]/law-1) < 1.5e-3
print(f"rho = {rho:.4f}, rho^2 = {rho**2:.3f}, digits/node = {2*np.log10(rho):.4f}, gamma = {gam:.4f}")
print(f"support [0,2] only: (3+sqrt8)^2 = {(3+8**.5)**2:.3f}, digits/node = {2*np.log10(3+8**.5):.4f}")
print(f"kappa_h(121)/kappa_h(120) = {kh[121]/kh[120]:.3f}, law = {law:.3f}")
x, f = jac(120); x1, f1 = jac(121); i = pair(x)
pred = kh[120]*(1-(x[i]-1)**2)/(240*x[i]*(8/3+x[i]))
assert abs(knode(x, f, i)/pred-1) < 0.12
print(f"n=120 continuum node {Ha/x[i]:.3f} eV: kappa/asymptote = {knode(x, f, i)/pred:.4f}")
rt = knode(x1, f1, 0)/knode(x, f, 0); law = rho**2/9*(1+(2*gam+4)/120)
assert abs(rt/law-1) < 4e-3
print(f"2p node kappa ratio 121/120 = {rt:.4f}, law = {law:.4f}, rho^2/9 = {rho**2/9:.4f}")

# moments rounded to doubles
polys = [[Fr(1)], [-aX[0], Fr(1)]]; hs = [Fr(1)]
for j in range(1, 14):
    polys.append([c - bX[j]*d for c, d in zip(pmul(polys[j], [-aX[j], Fr(1)]), polys[j-1]+[0, 0])])
    hs.append(hs[-1]*bX[j])
sq = [pmul(p, p) for p in polys[:14]]
assert abs(float(sum(abs(c)*m for c, m in zip(sq[10], mu))/hs[10])/kh[10]-1) < 1e-9
mud = [Fr(float(q)) for q in mu[:28]]
bD = chebyshev(mud, 14)[1]; bF = chebyshev([float(q) for q in mu[:28]], 14)[1]
dh = [sum(c*(d-m) for c, d, m in zip(sq[j], mud, mu))/hs[j] for j in range(14)]
print("j, kappa_h u, rel err beta_j: rounded data+exact arith, linear law, float arith")
for j in range(6, 13):
    eD = float(bD[j]/bX[j]-1); eF = bF[j]/float(bX[j])-1; lin = float(dh[j]-dh[j-1])
    if j <= 7: assert abs(eD/lin-1) < 1e-2
    if j <= 8: assert abs(eD) < 1.05*(kh[j]+kh[j-1])*u and abs(eF) < 30*(kh[j]+kh[j-1])*u
    print(f" {j:2d} {kh[j]*u:.2e} {eD:+.2e} {lin:+.2e} {eF:+.2e}")
assert max(abs(bD[j]/bX[j]-1) for j in (11, 12, 13)) > 0.1
xd, fd = gauss([tomp(q) for q in mud], 8); i = pair(x8)
kg = float(sum(abs(c)*m for c, m in zip(gpoly(x8, f8, i), mum)))
dv = float(stj(xd, fd, i)/stj(x8, f8, i)-1)
assert abs(dv) < 1.1*kg*u
print(f"n=8, double moments: rel shift of sigma_S = {dv:+.2e}, bound kappa_g u = {kg*u:.2e}")

# modified moments nu_l = int T_l(x-1) df
T = [[Fr(1)], [Fr(-1), Fr(1)]]
for l in range(1, 62):
    T.append([c-d for c, d in zip(pmul(T[l], [Fr(-2), Fr(2)]), T[l-1]+[0, 0])])
nu = [sum(c*m for c, m in zip(p, mu)) for p in T]
def kmod(n):
    old, cur, h = [], [Fr(1)], Fr(1)
    for j in range(n):
        new = [Fr(0)]*(j+2)
        for l, c in enumerate(cur):
            new[l] += (1-aX[j])*c; new[l+1] += c/2; new[abs(l-1)] += c/2
        for l, c in enumerate(old): new[l] -= bX[j]*c
        old, cur = cur, new; h *= bX[j+1]
    c2 = [Fr(0)]*(2*n+1)
    for p, c in enumerate(cur):
        for q, d in enumerate(cur):
            c2[p+q] += c*d/(2*h); c2[abs(p-q)] += c*d/(2*h)
    assert sum(c*v for c, v in zip(c2, nu)) == 1 and c2[-1] == Fr(12, (n+2)*(n+3))
    return float(sum(abs(c*v) for c, v in zip(c2, nu)))
k30, k31 = kmod(30), kmod(31)
assert abs(k31/k30/9-1) < 0.10
assert abs(float(nu[60])/(float(fN(2))*9.0**30/2)-1) < 1e-6
print(f"modified moments: kappa(31)/kappa(30) = {k31/k30:.3f}, digits/node at rate 9 = {np.log10(9):.4f}")
print(f"log10 kappa_h, n=10: raw {np.log10(kh[10]):.2f}, modified {np.log10(kmod(10)):.2f}")
print(f"log10 kappa_h, n=30: raw {np.log10(kh[30]):.2f}, modified {np.log10(k30):.2f}")
print("ALL CHECKS PASSED")
```

It prints:

```
hartree = 27.211386 eV, bohr = 0.529177 A, threshold = 13.6057 eV
2 pi^2 alpha a0^2 = 0.040336 A^2; unit roundoff u = 1.110e-16
threshold g = 1.56293 /Ha, sigma = 0.06304 A^2 = 6.304 Mb
2p: 10.20427 eV, f = 0.416197; total bound f = 0.565004
S(0..-5) a.u.: 1, 2, 9/2, 43/4, 319/12, 9673/144
S(-6..-9) a.u.: 172.18808, 445.7541, 1162.0911, 3045.1746
a_0..4: 2, 3/2, 4/3, 5/4, 6/5 ; beta_1..4: 1/2, 5/12, 3/8, 7/20
n=5: x_i (1/Ha), eps_i (eV), f_i, lower < exact F < upper
 2.664353   10.2131 0.424574  0.00000 < 0.41620 < 0.42457
 2.089755   13.0213 0.218381  0.42457 < 0.52429 < 0.64296
 1.463205   18.5971 0.212823  0.64296 < 0.75464 < 0.85578
 0.796247   34.1746 0.117974  0.85578 < 0.92412 < 0.97375
 0.269773  100.8679 0.026247  0.97375 < 0.99195 < 1.00000
n=5: midpoint (eV), Stieltjes sigma, exact sigma (A^2)
  11.6172 0.125653 below threshold
  15.8092 0.042442 0.042120
  26.3858 0.011654 0.010166
  67.5212 0.001187 0.000643
n, mid (eV), sigma_S, sigma (A^2), rel err, C h^2, log10 kappa_g, digits
  5  26.386 0.011654 0.010166 1.46e-01 1.41e-01 6.67 7.5
    n=5 kappa_node: 9.45e+03 3.49e+05 1.18e+06 2.34e+06 3.54e+06
 10  29.410 0.007847 0.007461 5.17e-02 4.80e-02 14.66 15.9
 20  27.162 0.009458 0.009362 1.02e-02 9.32e-03 31.07 33.1
 40  26.691 0.009862 0.009840 2.28e-03 2.12e-03 64.62 67.3
n=40 value in Mb: Stieltjes 0.9862, exact 0.9840
n=800: err/h^2 = 0.3346, C = 0.3321, pi/h - n = -4.787
n=3200: err/h^2 = 0.3342, C = 0.3334, pi/h - n = -6.170
at 1 Ha: g'/g = -2.8467 /Ha, g''/g = 10.7174 /Ha^2, C = 0.3330
2p node error ratio n=61/60: 0.11854, law (1+4/n)/9 = 0.11852
rho = 7.1943, rho^2 = 51.758, digits/node = 1.7140, gamma = -0.7559
support [0,2] only: (3+sqrt8)^2 = 33.971, digits/node = 1.5311
kappa_h(121)/kappa_h(120) = 51.129, law = 51.106
n=120 continuum node 27.142 eV: kappa/asymptote = 1.0334
2p node kappa ratio 121/120 = 5.8712, law = 5.8702, rho^2/9 = 5.7509
j, kappa_h u, rel err beta_j: rounded data+exact arith, linear law, float arith
  6 2.74e-07 -5.40e-08 -5.40e-08 -5.45e-08
  7 1.19e-05 +1.13e-06 +1.13e-06 +1.11e-06
  8 5.25e-04 +1.13e-04 +1.13e-04 +1.13e-04
  9 2.36e-02 +4.40e-03 +4.40e-03 +4.43e-03
 10 1.08e+00 +8.18e-02 +8.27e-02 +8.22e-02
 11 4.96e+01 -2.14e+00 -2.31e+00 -2.17e+00
 12 2.30e+03 -2.98e+02 -1.79e+02 -2.89e+02
n=8, double moments: rel shift of sigma_S = -5.66e-06, bound kappa_g u = 3.20e-05
modified moments: kappa(31)/kappa(30) = 8.749, digits/node at rate 9 = 0.9542
log10 kappa_h, n=10: raw 15.99, modified 9.13
log10 kappa_h, n=30: raw 49.65, modified 27.85
ALL CHECKS PASSED
```
